\section*{Mass scaling and the Born--Oppenheimer hierarchy}

\textbf{Result.} Let $\kappa=(m/M)^{1/4}$, with $m$ the electron mass and $M$ a nuclear mass scale. Zero-point displacements scale as $\kappa$, phonon energies as $\kappa^2$, and electron--phonon vertices of order $n$ as $\kappa^n$, in electronic units. The standard coupling constants then scale with definite powers of $M$, derived below.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item The Hamiltonian is $H=T_N+H_{el}(r;R)$, nonrelativistic, with point nuclei. The nuclear masses enter through $T_N$ alone.
\item The masses are $M_s=\mu_s M$. The numbers $\mu_s$ stay fixed while $M$ varies; $m$ and the nuclear charges stay fixed.
\item The static ground-state energy $U(R)$ has a stable minimum and is smooth there.
\item A quasiparticle moves in a static potential $V(r;R)$, a smooth function of the nuclear positions that contains no nuclear mass.
\item The crystal has $N$ cells with periodic boundary conditions, and $N$ is fixed. The three uniform translations are excluded; all other modes have $\omega>0$.
\end{enumerate}

Choose an $M$-independent electronic length $a$ and set
\begin{equation}
E_{el}=\frac{\hbar^2}{ma^2},\qquad \frac{\hbar^2}{Ma^2}=\kappa^4E_{el}.
\label{units}
\end{equation}
Convention: $X\sim\kappa^nE_{el}$ means that $X/(\kappa^nE_{el})$ has an $M$-independent leading coefficient. No claim about the size of that coefficient is implied.

\subsection*{2. One nuclear coordinate}

Let $u$ be a displacement with mass $M$ and force constant $K=U''(0)$. By premises 1 and 3, $K$ is free of $M$. Write it as $K=c\,E_{el}/a^2$ with a dimensionless $c>0$. Then $\omega=\sqrt{K/M}$ and (\ref{units}) give
\begin{equation}
\hbar\omega=\sqrt{c\,E_{el}\,\frac{\hbar^2}{Ma^2}}=\sqrt c\,\kappa^2E_{el}.
\label{omega}
\end{equation}
The oscillator ground state is a Gaussian with variance $\ell^2=\hbar/(2M\omega)$. Multiply numerator and denominator by $\hbar$ and insert (\ref{units}) and (\ref{omega}):
\begin{equation}
\ell^2=\frac{\hbar^2}{2M\hbar\omega}=\frac{\kappa^2a^2}{2\sqrt c},\qquad
\frac{\ell}{a}=\frac{\kappa}{\sqrt2\,c^{1/4}}.
\label{ell}
\end{equation}

\textbf{Anharmonic terms.} The $n$-th Taylor term of $U$ is an $M$-free multiple of $E_{el}(u/a)^n$, hence $\sim\kappa^nE_{el}$. With $x=u/(\sqrt2\,\ell)$ and $p=-i\,d/dx$,
\begin{equation}
\frac{H_u}{\hbar\omega}=\frac{p^2+x^2}{2}+\kappa c_3x^3+\kappa^2c_4x^4+\dots,
\end{equation}
where $c_3$ and $c_4$ are $M$-free. The cubic term has no diagonal element in the ground state. From $x^3|0\rangle=(3|1\rangle+\sqrt6\,|3\rangle)/(2\sqrt2)$ its second-order shift is $-\kappa^2c_3^2(9+6/3)/8$. The quartic term contributes $\kappa^2c_4\langle x^4\rangle=3\kappa^2c_4/4$ at first order. Together
\begin{equation}
\delta E=\hbar\omega\,\kappa^2\left(\frac34c_4-\frac{11}{8}c_3^2\right)\sim\kappa^4E_{el}.
\end{equation}
Cubic and quartic terms thus enter the energy at the same order.

\subsection*{3. Nonadiabatic terms}

Let $\psi_j(r;u)$ be real orthonormal eigenstates of $H_{el}$, smooth in $u$, and let $\Psi=\chi(u)\psi_0(r;u)$. Primes and $\partial$ denote derivatives with respect to $u$. The product rule gives
\begin{equation}
T_N\Psi=-\frac{\hbar^2}{2M}\left[\psi_0\chi''+2(\partial\psi_0)\chi'+(\partial^2\psi_0)\chi\right].
\end{equation}
Define $\tau_j=\langle\psi_j|\partial\psi_0\rangle$ and $\tau^2=\langle\partial\psi_0|\partial\psi_0\rangle=\sum_j\tau_j^2$. Normalisation implies $\tau_0=0$; differentiating once more gives $\langle\psi_0|\partial^2\psi_0\rangle=-\tau^2$. The projections are
\begin{eqnarray}
\langle\psi_0|T_N\Psi\rangle&=&-\frac{\hbar^2}{2M}\chi''+\frac{\hbar^2\tau^2}{2M}\chi,\\
\langle\psi_j|T_N\Psi\rangle&=&-\frac{\hbar^2}{M}\tau_j\chi'-\frac{\hbar^2}{2M}\langle\psi_j|\partial^2\psi_0\rangle\chi,\quad j\neq0.
\end{eqnarray}
The electronic states depend on $u/a$ without $M$, whereas each derivative of $\chi$ brings a factor $1/\ell\sim1/(\kappa a)$. The prefactor is $\sim\kappa^4$. So the terms have these orders: $\chi''$ gives $\kappa^2E_{el}$, $\chi'$ gives $\kappa^3E_{el}$, and $\chi$ gives $\kappa^4E_{el}$.

For the oscillator ground state, $\int\chi'^2du=1/(4\ell^2)$. With $\tau$ taken at $u=0$, its leading value, the norm of the off-diagonal term is
\begin{equation}
W=\frac{\hbar^2\tau}{2M\ell}=\frac{c^{1/4}}{\sqrt2}\,(a\tau)\,\kappa^3E_{el}.
\label{W}
\end{equation}
Add the premise, for this paragraph, that the vibrational levels on all excited surfaces lie at least an $M$-free gap $\Delta$ above the ground level. In second-order perturbation theory every denominator is then at least $\Delta$, and the leading energy lowering is bounded by
\begin{equation}
\frac{W^2}{\Delta}=\frac{\sqrt c}{2}\,(a\tau)^2\,\kappa^6\,\frac{E_{el}^2}{\Delta}.
\end{equation}
The gap premise is not used in the vertex scaling below.

\subsection*{4. Phonons of a crystal}

Let $s$ label an atom of the cell together with a Cartesian direction. Let $\Phi_{ss'}(q)$ be the Fourier-transformed second derivatives of $U$. The dynamical matrix is
\begin{equation}
D_{ss'}(q)=\frac{\Phi_{ss'}(q)}{\sqrt{M_sM_{s'}}}=\frac1M\,\frac{\Phi_{ss'}(q)}{\sqrt{\mu_s\mu_{s'}}}.
\end{equation}
The last factor is free of $M$. The orthonormal eigenvectors $e_{s\nu}(q)$ can therefore be chosen free of $M$, and the eigenvalues are $\omega_{q\nu}^2=c_{q\nu}E_{el}/(Ma^2)$ with $M$-free $c_{q\nu}$. Equation (\ref{omega}) thus holds mode by mode.

With $A_{q\nu}=a_{q\nu}+a^\dagger_{-q\nu}$, the displacement operator in cell $p$ is
\begin{equation}
u_{ps}=\frac1{\sqrt N}\sum_{q\nu}\ell_{sq\nu}\,e_{s\nu}(q)\,e^{iq\cdot R_p}A_{q\nu},
\qquad
\ell_{sq\nu}=\sqrt{\frac{\hbar}{2M_s\omega_{q\nu}}}=\frac{\kappa a}{\sqrt{2\mu_s}\,c_{q\nu}^{1/4}}.
\label{disp}
\end{equation}

\subsection*{5. Vertices of order $n$}

Expand $V$ in the displacements. Let $b$ and $b'$ denote Bloch states at the equilibrium positions, which contain no nuclear mass. Define
\begin{equation}
V^{(n)}_{s_1\dots s_n}=\sum_{p_1\dots p_n}e^{i(q_1\cdot R_{p_1}+\dots+q_n\cdot R_{p_n})}
\frac{\partial^nV}{\partial u_{p_1s_1}\cdots\partial u_{p_ns_n}}.
\end{equation}
Inserting (\ref{disp}) in the $n$-th Taylor term gives the coupling $N^{-n/2}\sum g^{(n)}_{b'b}\,c^\dagger_{b'}c_b\,A_{q_1\nu_1}\cdots A_{q_n\nu_n}$, with
\begin{equation}
g^{(n)}_{b'b}=\frac1{n!}\sum_{s_1\dots s_n}
\left[\prod_{j=1}^n\ell_{s_jq_j\nu_j}e_{s_j\nu_j}(q_j)\right]
\langle b'|V^{(n)}_{s_1\dots s_n}|b\rangle .
\end{equation}
The matrix element is an $M$-free multiple of $E_{el}/a^n$. Each of the $n$ lengths is an $M$-free multiple of $\kappa a$. Hence
\begin{equation}
g^{(n)}\sim\kappa^nE_{el}\propto M^{-n/4}.
\label{vertex}
\end{equation}
The linear vertex $g=g^{(1)}$ scales as $M^{-1/4}$. The Debye--Waller vertex $g^{DW}=g^{(2)}$, taken with the mode pair $(q\nu,-q\nu)$ and $b'=b$, scales as $M^{-1/2}$.

\textbf{Band energies need both vertices.} Since $\langle A_{q\nu}A_{-q\nu}\rangle=2n_{q\nu}+1$, with $n_{q\nu}$ the Bose occupation, the Debye--Waller term shifts the level at first order by
\begin{equation}
\delta\varepsilon_b^{DW}=\frac1N\sum_{q\nu}g^{DW}_{q\nu}(2n_{q\nu}+1).
\end{equation}
For one electron in otherwise empty bands, the linear vertex acts at second order:
\begin{equation}
\delta\varepsilon_b^{(2)}=\frac1N\sum_{q\nu b'}|g_{b'b}|^2
\left[\frac{n_{q\nu}+1}{\varepsilon_b-\varepsilon_{b'}-\hbar\omega_{q\nu}}
+\frac{n_{q\nu}}{\varepsilon_b-\varepsilon_{b'}+\hbar\omega_{q\nu}}\right].
\end{equation}
For nonzero, $M$-free differences $\varepsilon_b-\varepsilon_{b'}$ the bracket becomes $(2n_{q\nu}+1)/(\varepsilon_b-\varepsilon_{b'})$ at leading order in $\kappa$. At $T=0$ both shifts are $\sim\kappa^2E_{el}$, so a calculation to order $\kappa^2$ must keep both.

At temperature $T$, $2n_{q\nu}+1=\coth(\hbar\omega_{q\nu}/2k_BT)$. For $\hbar\omega_{q\nu}/k_BT\to0$ this tends to $2k_BT/\hbar\omega_{q\nu}\propto M^{1/2}$. It cancels the factor $M^{-1/2}$ from $g^{DW}$ or $|g|^2$. The leading high-temperature shifts are therefore independent of $M$.

\subsection*{6. Relaxation energy and Huang--Rhys factor}

Let a localised level couple to one mode through an $M$-free force parameter $F=\partial\varepsilon/\partial u$. Then $g=F\ell$ and
\begin{equation}
H=\hbar\omega\left(a^\dagger a+\frac12\right)+g(a+a^\dagger).
\end{equation}
Put $\tilde a=a+g/\hbar\omega$. Expanding $\tilde a^\dagger\tilde a$ shows that
\begin{equation}
H=\hbar\omega\left(\tilde a^\dagger\tilde a+\frac12\right)-\frac{g^2}{\hbar\omega}.
\end{equation}
With $\ell^2=\hbar/(2M\omega)$ and $M\omega^2=K$, the relaxation energy is
\begin{equation}
\frac{g^2}{\hbar\omega}=\frac{F^2}{2M\omega^2}=\frac{F^2}{2K}.
\label{relax}
\end{equation}
It is independent of $M$: it is the energy gained when a static spring yields to a static force.

The displaced ground state obeys $a|\tilde0\rangle=-(g/\hbar\omega)|\tilde0\rangle$. Its mean number of undisplaced phonons is the Huang--Rhys factor
\begin{equation}
S=\frac{g^2}{(\hbar\omega)^2}=\frac{F^2}{2K\hbar\omega}\propto M^{1/2}.
\end{equation}
In the coordinate $x$ the two Gaussians are separated by $d=\sqrt{2S}$. Their squared overlap is $e^{-d^2/2}=e^{-S}$. A larger mass thus lowers the zero-phonon weight at unchanged relaxation energy.

\subsection*{7. The metallic coupling constant $\lambda$}

Let $N_F$ be the density of states per spin and cell at the Fermi energy. With $b=(n,k)$ and $b'=(n',k+q)$, define
\begin{equation}
\lambda=\frac2{N_FN^2}\sum_{kq}\sum_{nn'\nu}
\frac{|g_{b'b\nu}|^2}{\hbar\omega_{q\nu}}\,
\delta(\varepsilon_b-E_F)\,\delta(\varepsilon_{b'}-E_F).
\label{lambda}
\end{equation}
The delta functions are understood with an $M$-free broadening, or in the limit of large $N$. The electronic factors contain no nuclear mass. For the rest, let $G_s=\langle b'|V^{(1)}_s|b\rangle$. Orthonormality and completeness of the eigenvectors give $\sum_\nu e_{s\nu}e^*_{s'\nu}/\omega_{q\nu}^2=(D^{-1})_{ss'}=\sqrt{M_sM_{s'}}\,(\Phi^{-1})_{ss'}$. Therefore
\begin{equation}
\sum_\nu\frac{|g_{b'b\nu}|^2}{\hbar\omega_{q\nu}}
=\frac12\sum_{ss'}\frac{G_s\,(D^{-1})_{ss'}\,G^*_{s'}}{\sqrt{M_sM_{s'}}}
=\frac12\sum_{ss'}G_s\,(\Phi^{-1})_{ss'}\,G^*_{s'} .
\label{static}
\end{equation}
All masses cancel, including the ratios $\mu_s$. Hence $\lambda$ as defined in (\ref{lambda}) is independent of each nuclear mass separately. Equation (\ref{static}) is the matrix form of (\ref{relax}).

\subsection*{8. The Fr\"ohlich constant}

Take an isotropic polar crystal with one dispersionless longitudinal optical mode of frequency $\omega$, band mass $m_b$ and cell volume $\Omega$. Let $\epsilon_\infty$ be the relative permittivity at clamped nuclei, $\epsilon_s$ the static one, and $\eta=1/\epsilon_\infty-1/\epsilon_s$. In SI units the Fr\"ohlich coupling and its constant are
\begin{equation}
|g_q|^2=\frac{e^2\hbar\omega\,\eta}{2\varepsilon_0\Omega q^2},
\qquad
\alpha=\frac{e^2\eta}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m_b}{2\hbar\omega}} .
\end{equation}
Both permittivities are static responses: $\epsilon_\infty$ is fixed by the electrons, and $\epsilon_s$ contains in addition static displacements set by force constants and $M$-free effective charges. So $\eta$ and $m_b$ are $M$-free. With $\omega\propto M^{-1/2}$,
\begin{equation}
|g_q|\propto M^{-1/4},\qquad \alpha\propto\omega^{-1/2}\propto M^{1/4}.
\end{equation}
The second-order lowering of an electron at rest is, for large $N$ and $q$ integrated to infinity,
\begin{equation}
\frac{\Omega}{(2\pi)^3}\int\!d^3q\,\frac{|g_q|^2}{\hbar\omega+\hbar^2q^2/2m_b}
=\alpha\hbar\omega\propto M^{-1/4}.
\end{equation}
It depends on $M$, unlike (\ref{relax}), because the recoil energy $\hbar^2q^2/2m_b$ in the denominator does not scale with $\hbar\omega$.

\subsection*{9. Summary of exponents}

\begin{center}
\begin{tabular}{lcc}
Quantity & Order in $\kappa$ & Power of $M$\\ \hline
$\ell/a$ & $1$ & $-1/4$\\
$\hbar\omega/E_{el}$ & $2$ & $-1/2$\\
$g/E_{el}$ & $1$ & $-1/4$\\
$g^{DW}/E_{el}$ & $2$ & $-1/2$\\
$g^2/(\hbar\omega E_{el})$, $\lambda$ & $0$ & $0$\\
$S$ & $-2$ & $1/2$\\
$\alpha$ & $-1$ & $1/4$
\end{tabular}
\end{center}

\subsection*{10. Illustration: $\hbar\omega_D/E_F$ at the masses of aluminium and lead}

\textbf{Model A.} The Debye temperature is that of aluminium, $\theta_D=$ 428 K (compiled by Wikipedia, temperature not stated), and $\hbar\omega_D=k_B\theta_D$. The atomic mass is 26.98 amu. The electrons form a free-electron gas of assumed density $n_e=$ 1.8 × 10²⁹ m$^{-3}$.

\textbf{Model B.} Force constants and electron gas are those of model A, and the atomic mass is that of lead, 207.2 amu. Model B isolates the effect of mass; its Debye temperature is not a value for lead.

The Fermi wavevector and energy are
\begin{equation}
k_F=(3\pi^2n_e)^{1/3},\qquad E_F=\frac{\hbar^2k_F^2}{2m}.
\end{equation}
They give $E_F=$ 11.6 eV, against $\hbar\omega_D=$ 36.9 meV in model A. The Debye cutoff frequency is a mean sound velocity times an $M$-free wavevector. Sound velocities are slopes of $\omega_{q\nu}\propto M^{-1/2}$, so
\begin{equation}
\left(\frac{\hbar\omega_D}{E_F}\right)_B=\sqrt{\frac{M_A}{M_B}}\left(\frac{\hbar\omega_D}{E_F}\right)_A .
\end{equation}
Choose $a=1/k_F$, so that $E_{el}=2E_F$. Equation (\ref{omega}) at $\omega_D$ then defines the common coefficient $\sqrt c=\hbar\omega_D/(2\kappa^2E_F)=$ 0.352. Equation (\ref{ell}) gives the zero-point length $\ell$ of an oscillator of frequency $\omega_D$.

\begin{center}
\begin{tabular}{lcc}
 & Model A & Model B\\ \hline
$\kappa$ & 0.0672 & 0.0403\\
$\kappa^2$ & 0.00451 & 0.00163\\
$\hbar\omega_D$ (meV) & 36.9 & 13.3\\
$\hbar\omega_D/E_F$ & 0.00317 & 0.00114\\
$\ell k_F$ & 0.0801 & 0.0481
\end{tabular}
\end{center}

In both models $\hbar\omega_D/E_F$ is below one hundredth. From A to B it falls by the factor 0.361, as does $g^{DW}$; the linear vertex $g$ falls by the factor 0.601, and $\lambda$ is unchanged.